# Semiconductor–Oxide Band Offsets by Double Averaging with Quasiparticle Edge Corrections: a program that tests the result

```python
"""Band offset of a semiconductor-oxide superlattice by double averaging.

Result under test, for edge i = valence or conduction (electron energies, eV):
  offset_i = (M_ox - M_sc) + (e_i_ox - e_i_sc) + (d_i_ox - d_i_sc)
M: plateau of the potential V(z) after averaging over one semiconductor
period and then one oxide period; e: bulk band edge measured from the bulk
mean of V; d: bulk quasiparticle shift of the edge.
Model: each atomic plane is a Gaussian well, and a smooth dipole step acts at
the interfaces. The quasiparticle operator adds, on every plane, a local
attraction and a gradient term p*mu(z)*p. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m, eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm
SC = dict(period=0.27, sites=np.array([0.0]), wells=np.array([2.2]),
          width=0.08, attract=0.7, gradient=0.11)
OX = dict(period=0.52, sites=np.array([0.0, 0.26]), wells=np.array([10.0, 8.0]),
          width=0.05, attract=1.5, gradient=0.25)
SIGMA_WIDTH = 0.05      # width of the self-energy terms on each plane
GAP_SPACING = 0.25      # distance between the facing planes at an interface
DIPOLE = 1.8            # interface dipole step, raises the oxide
DIPOLE_WIDTH = 0.06


def gaussian_series(mat, amplitudes, width, n):
    """Fourier coefficient n of a periodic array of Gaussians."""
    g = 2 * np.pi * np.asarray(n) / mat["period"]
    total = sum(a * np.exp(-1j * g * s) for a, s in zip(amplitudes, mat["sites"]))
    return total * width * np.sqrt(2 * np.pi) / mat["period"] * np.exp(-(g * width)**2 / 2)


def bulk_edges(mat, nmax=14):
    """Edges from the bulk mean: Kohn-Sham, quasiparticle, first-order shifts."""
    filled = len(mat["sites"])                # one filled band per plane
    k = np.pi / mat["period"] if filled % 2 else 0.0
    n = np.arange(-nmax, nmax + 1)
    diff = n[:, None] - n[None, :]
    q = k + 2 * np.pi * n / mat["period"]
    pot = -gaussian_series(mat, mat["wells"], mat["width"], diff)
    pot[diff == 0] = 0.0                      # the bulk mean is the energy zero
    shape = gaussian_series(mat, np.ones(filled), SIGMA_WIDTH, diff)
    h_ks = np.diag(KIN * q**2) + pot
    sigma = (KIN * mat["gradient"] * np.outer(q, q) - mat["attract"]) * shape
    e_ks, vec = eigh(h_ks)
    e_qp = eigh(h_ks + sigma, eigvals_only=True)
    pick = slice(filled - 1, filled + 1)
    first = np.real(np.diag(vec.conj().T @ sigma @ vec))[pick]
    return e_ks[pick], e_qp[pick], first


def layout(n_sc, n_ox):
    """Plane positions, interfaces and length of one superlattice period."""
    x_sc = SC["period"] * np.arange(n_sc)
    x_ox = x_sc[-1] + GAP_SPACING + OX["period"] / 2 * np.arange(n_ox)
    return dict(sc=x_sc, ox=x_ox, length=x_ox[-1] + GAP_SPACING,
                left=x_sc[-1] + GAP_SPACING / 2, right=x_ox[-1] + GAP_SPACING / 2,
                mid_sc=x_sc.mean(), mid_ox=x_ox.mean())


def fields(z, lay):
    """V(z), local self-energy, and kinetic coefficient with gradient term."""
    length = lay["length"]
    z = np.asarray(z) % length

    def planes(x, amplitude, width):
        d = (z[:, None] - x[None, :] + length / 2) % length - length / 2
        return np.exp(-d**2 / (2 * width**2)) @ amplitude

    one_sc, one_ox = np.ones(len(lay["sc"])), np.ones(len(lay["ox"]))
    ox_wells = OX["wells"][np.arange(len(lay["ox"])) % 2]
    v = -planes(lay["sc"], SC["wells"][0] * one_sc, SC["width"])
    v -= planes(lay["ox"], ox_wells, OX["width"])
    root = np.sqrt(2) * DIPOLE_WIDTH
    for image in (-length, 0.0, length):
        v += DIPOLE / 2 * (erf((z - lay["left"] + image) / root)
                           - erf((z - lay["right"] + image) / root))
    s_sc = planes(lay["sc"], one_sc, SIGMA_WIDTH)
    s_ox = planes(lay["ox"], one_ox, SIGMA_WIDTH)
    local = -SC["attract"] * s_sc - OX["attract"] * s_ox
    kinetic = KIN * (1 + SC["gradient"] * s_sc + OX["gradient"] * s_ox)
    return v, local, kinetic


def average(v, length, windows):
    """Successive box averages of a periodic sampled function."""
    freq = np.arange(len(v) // 2 + 1) / length
    spectrum = np.fft.rfft(v)
    for w in windows:
        spectrum = spectrum * np.sinc(freq * w)
    return np.fft.irfft(spectrum, len(v))


def trace_function(lay, start, period, quasi, steps=1024):
    """Trace of the transfer matrix over one lattice period inside a slab."""
    v, local, kinetic = fields(np.linspace(start, start + period, 2 * steps + 1), lay)
    pot = v + local if quasi else v
    kin = kinetic if quasi else np.full_like(v, KIN)
    h, unit = period / steps, np.eye(2)

    def trace(energy):
        a = np.zeros((len(pot), 2, 2))
        a[:, 0, 1] = 1 / kin
        a[:, 1, 0] = pot - energy
        a0, a1, a2 = a[:-1:2], a[1::2], a[2::2]
        k2 = a1 @ (unit + h / 2 * a0)
        k3 = a1 @ (unit + h / 2 * k2)
        k4 = a2 @ (unit + h * k3)
        m = unit + h / 6 * (a0 + 2 * k2 + 2 * k3 + k4)
        while len(m) > 1:
            m = m[1::2] @ m[0::2]
        return m[0, 0, 0] + m[0, 1, 1]
    return trace


def confined_edges(n_sc, middle_energy):
    """Top filled and lowest empty states living inside the semiconductor."""
    lay, npts = layout(n_sc, 17), 4096
    z = np.arange(npts) * lay["length"] / npts
    v, local, kinetic = fields(z, lay)
    pot_f, kin_f = np.fft.fft(v + local) / npts, np.fft.fft(kinetic) / npts
    nmax = int(80 * lay["length"] / (2 * np.pi))
    n = np.arange(-nmax, nmax + 1)
    diff, q = n[:, None] - n[None, :], 2 * np.pi * n / lay["length"]
    energy, vec = eigh(np.outer(q, q) * kin_f[diff] + pot_f[diff])
    centre = np.abs(z - lay["mid_sc"]) < n_sc * SC["period"] / 4
    found = []
    for i in np.where(np.abs(energy - middle_energy) < 1.2)[0]:
        full = np.zeros(npts, complex)
        full[n] = vec[:, i]
        dens = np.abs(np.fft.ifft(full))**2
        if dens[centre].sum() / dens.sum() > 0.3:
            found.append(energy[i])
    found = np.array(found)
    return np.array([found[found < middle_energy].max(),
                     found[found > middle_energy].min()])


# ---- superlattice potential and its averages
A_SC, A_OX = SC["period"], OX["period"]
NPTS = 4096
lay = layout(16, 17)
LENGTH = lay["length"]
z = np.arange(NPTS) * LENGTH / NPTS
v = fields(z, lay)[0]
deep_sc = np.abs(z - lay["mid_sc"]) < 0.55
deep_ox = np.abs(z - lay["mid_ox"]) < 0.55
only_sc = average(v, LENGTH, [A_SC])
only_ox = average(v, LENGTH, [A_OX])
both = average(v, LENGTH, [A_SC, A_OX])
M_sc, M_ox = both[deep_sc].mean(), both[deep_ox].mean()
lineup = M_ox - M_sc
ripple = {name: (np.ptp(f[deep_sc]), np.ptp(f[deep_ox])) for name, f in
          [("raw", v), ("sc", only_sc), ("ox", only_ox), ("both", both)]}
assert max(ripple["both"]) < 1e-9
assert ripple["sc"][0] < 1e-9 and ripple["ox"][1] < 1e-9
assert ripple["sc"][1] > 0.01 and ripple["ox"][0] > 0.01

# Fourier filter against the double integral that defines the average
node, weight = np.polynomial.legendre.leggauss(48)
shift = (A_SC / 2 * node[:, None] + A_OX / 2 * node[None, :]).ravel()
w2 = np.outer(weight, weight).ravel() / 4
quad_error = max(abs(w2 @ fields(z[i] + shift, lay)[0] - both[i])
                 for i in range(0, NPTS, 311))
assert quad_error < 1e-7

# ripple left by the wrong window against the bulk Fourier series
harm = np.concatenate([np.arange(-14, 0), np.arange(1, 15)])
for mat, window, mask, seen, origin, level in [
        (OX, A_SC, deep_ox, only_sc, lay["ox"][0], M_ox),
        (SC, A_OX, deep_sc, only_ox, lay["sc"][0], M_sc)]:
    coef = -gaussian_series(mat, mat["wells"], mat["width"], harm)
    coef = coef * np.sinc(harm * window / mat["period"])
    wave = np.exp(2j * np.pi * np.outer(z[mask] - origin, harm) / mat["period"]) @ coef
    assert np.max(np.abs(wave.real + level - seen[mask])) < 1e-8

# plateau difference against bulk means plus the dipole
mean_sc = -gaussian_series(SC, SC["wells"], SC["width"], 0).real
mean_ox = -gaussian_series(OX, OX["wells"], OX["width"], 0).real
assert abs(lineup - (mean_ox + DIPOLE - mean_sc)) < 1e-8

# a window that misses the period by a small fraction
slip = [np.ptp(average(v, LENGTH, [A_SC, A_OX * (1 + d)])[deep_ox]) for d in (0.005, 0.01)]
assert abs(slip[1] / slip[0] - 2) < 0.05

# ---- bulk references and offsets
ks_sc, qp_sc, first_sc = bulk_edges(SC)
ks_ox, qp_ox, first_ox = bulk_edges(OX)
d_sc, d_ox = qp_sc - ks_sc, qp_ox - ks_ox
offset_ks = lineup + ks_ox - ks_sc
offset_qp = offset_ks + d_ox - d_sc
first_order = lineup + ks_ox - ks_sc + first_ox - first_sc
cut_shift = max(np.max(np.abs(bulk_edges(m, 7)[1] - e)) for m, e in ((SC, qp_sc), (OX, qp_ox)))
assert cut_shift < 1e-2

# ---- direct edges on the superlattice scale, with no averaging
direct, decay = {}, {}
for quasi, e_sc, e_ox in ((False, ks_sc, ks_ox), (True, qp_sc, qp_ox)):
    edges = {}
    for name, mat, level, e, start in (("sc", SC, M_sc, e_sc, lay["mid_sc"]),
                                       ("ox", OX, M_ox, e_ox, lay["mid_ox"])):
        tr = trace_function(lay, start, mat["period"], quasi)
        target = 2.0 * (-1)**len(mat["sites"])
        low, high = level + e
        centre = (low + high) / 2
        edges[name] = np.array([
            brentq(lambda x: tr(x) - target, low - 0.3, centre, xtol=1e-11),
            brentq(lambda x: tr(x) - target, centre, high + 0.3, xtol=1e-11)])
        if name == "ox":
            decay[quasi] = np.arccosh(abs(tr(edges["sc"][1])) / 2) / A_OX
    direct[quasi] = edges["ox"] - edges["sc"]
error_ks = np.max(np.abs(direct[False] - offset_ks))
error_qp = np.max(np.abs(direct[True] - offset_qp))
assert error_ks < 1e-5 and error_qp < 1e-5

# ---- eigenstates of long superlattices approach the predicted edges
edge_sc = M_sc + qp_sc
confine = {n: (confined_edges(n, edge_sc.mean()) - edge_sc) * np.array([-1, 1])
           for n in (48, 96)}
assert np.all(np.abs(confine[96]) < 0.03)
assert np.all(np.abs(confine[96]) < 0.5 * np.abs(confine[48]))

# ---- unequal interfaces: sloped plateaus, extrapolated to each interface
EXTRA = 0.4
s = (z - lay["left"] + LENGTH / 2) % LENGTH - LENGTH / 2
tilt = EXTRA * (s / LENGTH - 0.5 * erf(s / (np.sqrt(2) * DIPOLE_WIDTH)))
sloped = average(v + tilt, LENGTH, [A_SC, A_OX])
fit_sc = np.polyfit(z[deep_sc], sloped[deep_sc], 1)
fit_ox = np.polyfit(z[deep_ox], sloped[deep_ox], 1)
at_left = np.polyval(fit_ox, lay["left"]) - np.polyval(fit_sc, lay["left"])
at_right = np.polyval(fit_ox, lay["right"]) - np.polyval(fit_sc, lay["right"] - LENGTH)
naive = sloped[deep_ox].mean() - sloped[deep_sc].mean()
assert abs(at_left - (lineup - EXTRA)) < 1e-6 and abs(at_right - lineup) < 1e-6


# ---- thickness convergence and the too-thin oxide
def centre_lineup(n_sc, n_ox):
    lay2 = layout(n_sc, n_ox)
    z2 = np.arange(NPTS) * lay2["length"] / NPTS
    f = average(fields(z2, lay2)[0], lay2["length"], [A_SC, A_OX])
    return (f[np.argmin(np.abs(z2 - lay2["mid_ox"]))]
            - f[np.argmin(np.abs(z2 - lay2["mid_sc"]))])


thick_shift = centre_lineup(24, 25) - lineup
thin_error = centre_lineup(16, 3) - lineup
assert abs(thick_shift) < 1e-8 and abs(thin_error) > 1e-3
side = (z > lay["left"]) & (z < lay["mid_ox"])
reach = z[side][np.abs(both[side] - M_ox) > 1e-3].max() - lay["left"]

# ---- sizes of neglected effects
strained = dict(OX, period=A_OX * 1.01, sites=OX["sites"] * 1.01)
strained_mean = -gaussian_series(strained, OX["wells"], OX["width"], 0).real
strain_shift = strained_mean + bulk_edges(strained)[1] - mean_ox - qp_ox
EPS_SC, EPS_OX, DEPTH = 12.0, 4.0, 2.0        # rough electronic permittivities
image = COULOMB * (EPS_SC - EPS_OX) / (4 * EPS_OX * (EPS_SC + EPS_OX) * DEPTH)
DRIFT, T_USE, SPIN_ORBIT = 0.3e-3, 358.0, 0.04  # assumed eV/K, K, rough eV
attenuation = {q: np.exp(-2 * decay[q] * DEPTH) for q in decay}

print(f"periods: semiconductor {A_SC:.2f} nm, oxide {A_OX:.2f} nm")
print(f"superlattice: 16 + 17 planes, length {LENGTH:.2f} nm")
print(f"well depths: sc {SC['wells'][0]:.1f} eV, oxide {OX['wells'][0]:.1f} and {OX['wells'][1]:.1f} eV")
print(f"well widths: sc {SC['width']:.2f} nm, oxide {OX['width']:.2f} nm; self-energy {SIGMA_WIDTH:.2f} nm")
print(f"self-energy attraction: sc {SC['attract']:.2f} eV, oxide {OX['attract']:.2f} eV")
print(f"self-energy gradient strength: sc {SC['gradient']:.2f}, oxide {OX['gradient']:.2f} (no unit)")
print(f"interface: spacing {GAP_SPACING:.2f} nm, dipole {DIPOLE:.2f} eV, width {DIPOLE_WIDTH:.2f} nm")
print("peak-to-peak ripple deep in (semiconductor, oxide):")
for key, label in (("raw", "no window"), ("sc", "semiconductor window only"),
                   ("ox", "oxide window only")):
    print(f"  {label}: {ripple[key][0]:.4f}, {ripple[key][1]:.4f} eV")
print(f"  both windows: {ripple['both'][0]:.1e}, {ripple['both'][1]:.1e} eV")
print(f"filter minus double integral, largest: {quad_error:.1e} eV")
print(f"plateaus: semiconductor {M_sc:.4f} eV, oxide {M_ox:.4f} eV")
print(f"potential lineup, oxide minus semiconductor: {lineup:.4f} eV")
print(f"plateau reached within 1 meV at {reach:.3f} nm from interface (oxide side)")
for name, e, d, f in (("semiconductor", ks_sc, d_sc, first_sc), ("oxide", ks_ox, d_ox, first_ox)):
    print(f"{name} KS edges from mean: v {e[0]:.4f}, c {e[1]:.4f}, gap {e[1]-e[0]:.4f} eV")
    print(f"{name} QP shifts: v {d[0]:+.4f}, c {d[1]:+.4f}, QP gap {e[1]-e[0]+d[1]-d[0]:.4f} eV")
    print(f"{name} first-order QP shifts: v {f[0]:+.4f}, c {f[1]:+.4f} eV")
print(f"KS offsets: valence {offset_ks[0]:+.4f}, conduction {offset_ks[1]:+.4f} eV")
print(f"QP offsets: valence {offset_qp[0]:+.4f}, conduction {offset_qp[1]:+.4f} eV")
print(f"QP offsets, first-order shifts: {first_order[0]:+.4f}, {first_order[1]:+.4f} eV")
print(f"direct transfer-matrix QP offsets: {direct[True][0]:+.4f}, {direct[True][1]:+.4f} eV")
print(f"largest formula-direct difference: KS {error_ks:.1e}, QP {error_qp:.1e} eV")
for n in (48, 96):
    print(f"confinement, {n} sc planes: v {1e3*confine[n][0]:.1f}, c {1e3*confine[n][1]:.1f} meV")
print(f"cutoff test, 15 to 29 plane waves: largest edge shift {1e3*cut_shift:.1e} meV")
print(f"thickness test, 24 + 25 planes: lineup shift {thick_shift:.1e} eV")
print(f"oxide of 3 planes: lineup error {thin_error:+.4f} eV")
print(f"oxide window wrong by 0.5 %, 1 %: ripple {1e3*slip[0]:.2f}, {1e3*slip[1]:.2f} meV")
print(f"unequal dipoles by {EXTRA:.1f} eV: field {10*EXTRA/LENGTH:.3f} MV/cm")
print(f"  lineup extrapolated: left {at_left:.4f}, right {at_right:.4f} eV; mid-slab {naive:.4f} eV")
print(f"oxide strained 1 %: edges move v {strain_shift[0]:+.4f}, c {strain_shift[1]:+.4f} eV")
print(f"single-interface image lowering {DEPTH:.0f} nm inside oxide (eps {EPS_SC:.0f}, {EPS_OX:.0f}): {image:.4f} eV")
print(f"thermal drift, assumed {1e3*DRIFT:.1f} meV/K up to {T_USE:.0f} K: {DRIFT*T_USE:.3f} eV")
print(f"spin-orbit lift, one third of rough {SPIN_ORBIT:.2f} eV: {SPIN_ORBIT/3:.3f} eV")
print(f"oxide decay constant at sc conduction edge: KS {decay[False]:.3f}, QP {decay[True]:.3f} 1/nm")
print(f"attenuation over {DEPTH:.0f} nm: KS {attenuation[False]:.2e}, QP {attenuation[True]:.2e}")
print(f"attenuation ratio QP/KS: {attenuation[True]/attenuation[False]:.3f}")
print("verified")
```

It prints:

```
periods: semiconductor 0.27 nm, oxide 0.52 nm
superlattice: 16 + 17 planes, length 8.71 nm
well depths: sc 2.2 eV, oxide 10.0 and 8.0 eV
well widths: sc 0.08 nm, oxide 0.05 nm; self-energy 0.05 nm
self-energy attraction: sc 0.70 eV, oxide 1.50 eV
self-energy gradient strength: sc 0.11, oxide 0.25 (no unit)
interface: spacing 0.25 nm, dipole 1.80 eV, width 0.06 nm
peak-to-peak ripple deep in (semiconductor, oxide):
  no window: 1.1552, 9.3913 eV
  semiconductor window only: 0.0000, 0.9516 eV
  oxide window only: 0.0440, 0.0000 eV
  both windows: 2.4e-15, 8.4e-15 eV
filter minus double integral, largest: 4.9e-15 eV
plateaus: semiconductor -1.6340 eV, oxide -2.5384 eV
potential lineup, oxide minus semiconductor: -0.9044 eV
plateau reached within 1 meV at 0.478 nm from interface (oxide side)
semiconductor KS edges from mean: v 4.8673, c 5.4450, gap 0.5777 eV
semiconductor QP shifts: v -0.3589, c +0.2394, QP gap 1.1759 eV
semiconductor first-order QP shifts: v -0.3581, c +0.2419 eV
oxide KS edges from mean: v 3.4506, c 7.5640, gap 4.1134 eV
oxide QP shifts: v -0.6746, c +0.6767, QP gap 5.4647 eV
oxide first-order QP shifts: v -0.6623, c +0.6981 eV
KS offsets: valence -2.3211, conduction +1.2146 eV
QP offsets: valence -2.6368, conduction +1.6519 eV
QP offsets, first-order shifts: -2.6252, +1.6708 eV
direct transfer-matrix QP offsets: -2.6368, +1.6519 eV
largest formula-direct difference: KS 2.5e-10, QP 2.7e-10 eV
confinement, 48 sc planes: v 27.9, c 35.7 meV
confinement, 96 sc planes: v 8.4, c 10.1 meV
cutoff test, 15 to 29 plane waves: largest edge shift 1.7e-06 meV
thickness test, 24 + 25 planes: lineup shift -2.2e-15 eV
oxide of 3 planes: lineup error -0.0454 eV
oxide window wrong by 0.5 %, 1 %: ripple 4.73, 9.42 meV
unequal dipoles by 0.4 eV: field 0.459 MV/cm
  lineup extrapolated: left -1.3044, right -0.9044 eV; mid-slab -1.1044 eV
oxide strained 1 %: edges move v -0.0869, c -0.0743 eV
single-interface image lowering 2 nm inside oxide (eps 12, 4): 0.0225 eV
thermal drift, assumed 0.3 meV/K up to 358 K: 0.107 eV
spin-orbit lift, one third of rough 0.04 eV: 0.013 eV
oxide decay constant at sc conduction edge: KS 1.965, QP 2.334 1/nm
attenuation over 2 nm: KS 3.86e-04, QP 8.82e-05
attenuation ratio QP/KS: 0.229
verified
```
